# Crystal-field parameters from spin-orbit states through a J pseudospin: test program

```python
# Crystal-field parameters from spin-orbit states through a J pseudospin.
# Input of the algorithm: energies E of the lowest 2J+1 states and matrices of
# m = L + g_e S = -mu/mu_B.  Algorithm: diagonalize m_z (M ascending), make
# a_M = <M+1|m_x+i m_y|M> positive, H = W^+ diag(E) W, project on orthonormal
# tensors t_kq (b_kq) and on Stevens operators O_k^q (B_k^q, k=2,4,6: 27 numbers).
# Tested: time-reversal phases (-1)^(J-M); odd ranks vanish; 27 parameters are exact
# for J=7/2; deviation from first order, ranks>=8 and axis dependence are O(lam^2)
# for ligand field lam*V; exact covariance about z; closed-form LS limit.
# States: full CI of f^N with Slater F^k, spin-orbit zeta, angular-overlap V. Unit cm^-1.
import numpy as np
from fractions import Fraction
from math import factorial as f, sqrt
from itertools import combinations
from functools import lru_cache
from scipy.linalg import expm
from scipy.special import lpmv, eval_legendre
from scipy import constants as const

GE = abs(const.physical_constants['electron g factor'][0])
CM_TO_K = 100*const.h*const.c/const.k
F = {2: 100000., 4: 70000., 6: 50000.}; ZETA = 2500.
LIG = [(85, 0, 500, 150), (100, 115, 450, 150), (80, 235, 400, 100),
       (25, 60, 200, 50), (160, 300, 250, 100)]  # theta, phi (deg), e_sigma, e_pi
rng = np.random.default_rng(1)
nrm = np.linalg.norm
dag = lambda A: A.conj().T
com = lambda A, B: A@B - B@A
rot = lambda R, m: np.einsum('ab,bij->aij', R, m)
CF = [(k, q) for k in (2, 4, 6) for q in range(-k, k+1)]

def three_j(j1, j2, j3, m1, m2, m3):  # all arguments doubled; Racah sum
    a, b, c = (j1+j2-j3)//2, (j1-j2+j3)//2, (j2+j3-j1)//2
    if m1+m2+m3 or min(a, b, c) < 0: return 0.
    pre = Fraction(f(a)*f(b)*f(c), f((j1+j2+j3)//2+1))
    for j, m in ((j1, m1), (j2, m2), (j3, m3)): pre *= f((j+m)//2)*f((j-m)//2)
    s = Fraction(0)
    for t in range(a+1):
        d = [t, (j3-j2+m1)//2+t, (j3-j1-m2)//2+t, a-t, (j1-m1)//2-t, (j2+m2)//2-t]
        if min(d) >= 0:
            den = 1
            for x in d: den *= f(x)
            s += Fraction((-1)**t, den)
    return (1-2*(((j1-j2-m3)//2) % 2))*sqrt(pre)*float(s)

def ang(tj):  # standard matrices, M ascending
    J = tj/2; M = np.arange(tj+1)-J
    Jp = np.diag(np.sqrt(J*(J+1)-M[:-1]*(M[:-1]+1)), -1).astype(complex)
    return np.array([(Jp+dag(Jp))/2, (Jp-dag(Jp))/2j, np.diag(M).astype(complex)])

@lru_cache(None)
def tensors(tj):
    t = {}
    for k in range(tj+1):
        for q in range(-k, k+1):
            A = np.zeros((tj+1, tj+1))
            for i in range(max(0, -q), min(tj+1, tj+1-q)):
                A[i+q, i] = (-1)**(tj-i-q)*sqrt(2*k+1)*three_j(tj, 2*k, tj, tj-2*(i+q), 2*q, 2*i-tj)
            t[k, q] = A
    return t

@lru_cache(None)
def stevens(tj):
    J = ang(tj); z = np.diag(J[2]).real; X = tj/2*(tj/2+1); o = np.ones_like(z)
    p = {(2, 0): 3*z**2-X, (2, 1): z, (2, 2): o,
         (4, 0): 35*z**4-(30*X-25)*z**2+3*X**2-6*X, (4, 1): 7*z**3-(3*X+1)*z,
         (4, 2): 7*z**2-X-5, (4, 3): z, (4, 4): o,
         (6, 0): 231*z**6-(315*X-735)*z**4+(105*X**2-525*X+294)*z**2-5*X**3+40*X**2-60*X,
         (6, 1): 33*z**5-(30*X-15)*z**3+(5*X**2-10*X+12)*z,
         (6, 2): 33*z**4-(18*X+123)*z**2+X**2+10*X+102, (6, 3): 11*z**3-(3*X+59)*z,
         (6, 4): 11*z**2-X-38, (6, 5): z, (6, 6): o}
    O = {}
    for (k, q), v in p.items():
        P = np.diag(v).astype(complex)
        if q == 0: O[k, 0] = P; continue
        U = np.linalg.matrix_power(J[0]+1j*J[1], q)
        for sg, A in ((q, U+dag(U)), (-q, (U-dag(U))/1j)): O[k, sg] = (P@A+A@P)/4
    return O

def pseudospin(m):
    m = m*np.sign(np.trace(-1j*m[2]@com(m[0], m[1])).real)
    w, W = np.linalg.eigh(m[2]); a = []
    for i in range(len(w)-1):
        x = W[:, i+1].conj()@(m[0]+1j*m[1])@W[:, i]
        W[:, i+1] *= x/abs(x); a.append(abs(x))
    return W, w, np.array(a)
def extract(E, m, R=np.eye(3)):
    W = pseudospin(rot(R, m))[0]
    return dag(W)@np.diag(E-E.mean())@W
def bvec(H, keys): t = tensors(len(H)-1); return np.array([np.vdot(t[x], H) for x in keys])
def rank(H, ks): return nrm(bvec(H, [(k, q) for k in ks if k < len(H) for q in range(-k, k+1)]))
def stev(H): O = stevens(len(H)-1); return {x: np.vdot(O[x], H)/np.vdot(O[x], O[x]) for x in CF}
def h27(H): O = stevens(len(H)-1); B = stev(H); return sum(B[x].real*O[x] for x in CF)

for tj in (6, 7, 12, 15):  # tensor algebra
    J, t, O = ang(tj), tensors(tj), stevens(tj)
    T = np.array([v.ravel() for v in t.values()]); assert nrm(T@T.T-np.eye(len(T))) < 1e-10
    for (k, q), v in t.items():
        nxt = sqrt(k*(k+1)-q*(q+1))*t[k, q+1] if q < k else 0*v
        assert nrm(com(J[0]+1j*J[1], v)-nxt) < 1e-10
    for x in CF:
        cas = sum(com(Ja, com(Ja, O[x])) for Ja in J)
        assert nrm(cas-x[0]*(x[0]+1)*O[x]) < 1e-10*nrm(O[x])
    S = np.array([O[x].ravel()/nrm(O[x]) for x in CF]); assert nrm(S.conj()@S.T-np.eye(27)) < 1e-10
    Q = np.linalg.qr(rng.normal(size=J[0].shape)+1j*rng.normal(size=J[0].shape))[0]
    for g in (0.7, -0.7):  # hidden exact J is recovered for either sign of g
        Jh = np.array([dag(Q)@Ja@Q for Ja in J]); W = pseudospin(g*Jh)[0]
        assert max(nrm(dag(W)@Jh[a]@W-J[a]) for a in range(3)) < 1e-10

l, s, I2 = ang(6), ang(1), np.eye(2)
C = {(k, q): -7*three_j(6, 2*k, 6, 0, 0, 0)/sqrt(2*k+1)*tensors(6)[k, q] for k, q in [(0, 0)]+CF}
xg, wg = np.polynomial.legendre.leggauss(12)
Pk = lambda k, m: (wg*lpmv(abs(m), 3, xg)**2*eval_legendre(k, xg)).sum()/(wg*lpmv(abs(m), 3, xg)**2).sum()
assert all(abs(C[k, 0][m+3, m+3]-Pk(k, m)) < 1e-12 for k in (2, 4, 6) for m in range(-3, 4))
def vorb(dphi=0.):
    v = 0
    for th, ph, es, ep in LIG:
        D = expm(-1j*(np.radians(ph)+dphi)*l[2])@expm(-1j*np.radians(th)*l[1])
        v = v+D@np.diag([0, 0, ep, es, ep, 0, 0])@dag(D)
    return v
A = {x: np.vdot(C[x], vorb())/np.vdot(C[x], C[x]) for x in C}
assert nrm(sum(A[x]*C[x] for x in C)-vorb()) < 1e-9

class Shell:
    def __init__(o, N, tj):
        dets = [sum(1 << i for i in c) for c in combinations(range(14), N)]
        idx = {d: i for i, d in enumerate(dets)}; rec = []
        par = lambda d, p: bin(d & ((1 << p)-1)).count('1')
        for d in dets:
            for q in range(14):
                if d >> q & 1:
                    e = d ^ (1 << q)
                    rec += [(idx[e | 1 << p], idx[d], p, q, (-1)**(par(d, q)+par(e, p)))
                            for p in range(14) if not e >> p & 1]
        o.r = np.array(rec).T; o.dim = len(dets); o.n = tj+1
        L = np.array([o.one(np.kron(x, I2)) for x in l]); S = np.array([o.one(np.kron(np.eye(7), x)) for x in s])
        o.J, o.m = L+S, L+GE*S
        o.C = {x: o.one(np.kron(C[x], I2)) for x in CF}
        o.ee = sum(0.5*F[x[0]]*o.C[x]@dag(o.C[x]) for x in CF)
        o.so = ZETA*o.one(sum(np.kron(l[a], s[a]) for a in range(3)))
        w, u = np.linalg.eigh(o.J[1]); o.U = u@np.diag(np.exp(-1j*np.pi*w))@dag(u)  # Theta = U K
        o.phi = np.linalg.eigh(o.ee+o.so)[1][:, :o.n]
    def one(o, h):
        M = np.zeros((o.dim, o.dim), complex)
        np.add.at(M, (o.r[0], o.r[1]), o.r[4]*h[o.r[2], o.r[3]]); return M
    def V(o, dphi=0.): return o.one(np.kron(vorb(dphi), I2))
    def solve(o, lam=1., dphi=0., fs=1.):
        E, u = np.linalg.eigh(fs*o.ee+o.so+lam*o.V(dphi)); p = u[:, :o.n]
        return E[:o.n], np.array([dag(p)@x@p for x in o.m]), p, E[o.n]-E[o.n-1]
    def jm(o, R=np.eye(3)):  # free-ion |JM> from the true J and its lowering operator
        j = rot(R, np.array([dag(o.phi)@x@o.phi for x in o.J]))
        cols = [np.linalg.eigh(j[2])[1][:, -1]]
        for _ in range(o.n-1): y = (j[0]-1j*j[1])@cols[-1]; cols.append(y/nrm(y))
        B = np.array(cols[::-1]).T
        assert max(nrm(dag(B)@j[a]@B-ang(o.n-1)[a]) for a in range(3)) < 1e-7
        return o.phi@B

RX = np.array([[0., 1, 0], [0, 0, 1], [1, 0, 0]])  # new z along old x
def axis_gap(E, m, R):
    W0 = pseudospin(rot(RX, ang(len(E)-1)))[0]
    return nrm(extract(E, m, R)-W0@extract(E, m, RX@R)@dag(W0))
print("F2,F4,F6,zeta (cm^-1):", *F.values(), ZETA, f"; g_e = {GE:.6f}")
print("ligands (theta,phi deg; e_sigma,e_pi cm^-1):"); print(" ", *LIG)
sh = {}
for N, tj in ((13, 7), (12, 12), (11, 15)):
    o = sh[N] = Shell(N, tj); E, m, p, gap = o.solve(); n = tj+1
    Hf = o.so+o.V(); assert nrm(o.U@Hf.conj()@dag(o.U)-Hf) < 1e-6 and gap > 3*np.ptp(E)
    o.jm(); psi = p@pseudospin(m)[0]
    c = np.array([(-1)**(tj-i)*np.vdot(psi[:, tj-i], o.U@psi[:, i].conj()) for i in range(n)])
    assert abs(abs(c[0])-1) < 1e-8 and abs(c-c[0]).max() < 1e-8
    H = extract(E, m); assert rank(H, range(1, n, 2)) < 1e-6
    Q = np.diag(np.exp(2j*np.pi*rng.random(n)))  # scrambled input states
    if tj % 2:
        for i in range(0, n, 2): Q[i:i+2, i:i+2] = np.linalg.qr(rng.normal(size=(2, 2))+1j*rng.normal(size=(2, 2)))[0]
    assert nrm(extract(E, np.array([dag(Q)@x@Q for x in m]))-H) < 1e-6
    E2, m2 = o.solve(dphi=0.7)[:2]  # fresh CI with ligands turned about z
    assert nrm(bvec(extract(E2, m2), CF)-bvec(H, CF)*np.exp([-0.7j*q for k, q in CF])) < 1e-6
    err = abs(np.linalg.eigvalsh(h27(H))-(E-E.mean())).max()
    assert err < 1e-6 if N == 13 else err > 1e-3
    print(f"f{N} J={tj/2}, lab frame: width {np.ptp(E):.1f}, gap {gap:.0f}, |k>=8| {rank(H, range(8, n, 2)):.3f}, err27 {err:.1e} cm^-1")

o = sh[11]; Mv = np.arange(16)-7.5; t15, O15 = tensors(15), stevens(15)
jm = o.jm(); gJ = (jm[:, -1].conj()@o.m[2]@jm[:, -1]).real/7.5
b1 = bvec(dag(jm)@o.V()@jm, CF); sc = []
for lam in (0.04, 0.02):
    E, m = o.solve(lam)[:2]; H = extract(E, m)
    sc.append([nrm(pseudospin(m)[1]-gJ*Mv), nrm(bvec(H, CF)-lam*b1), rank(H, range(8, 16, 2)), axis_gap(E, m, np.eye(3))])
r = np.array(sc[0])/np.array(sc[1]); assert abs(r-[2, 4, 4, 4]).max() < 0.1
print("ratios lam 0.04/0.02 [mz-gM, b-b1, k>=8, axis]:", np.round(r, 3))
E, m = o.solve(1e-3, fs=100.)[:2]; H = extract(E, m)  # weak field, LS limit
for k, lk in ((2, 1/2), (4, 1/8), (6, 1/16)):
    sumP = sum(Pk(k, x) for x in list(range(-3, 4))+[3, 2, 1, 0]); ks = [x for x in CF if x[0] == k]
    ref = 1e-3*sumP/t15[k, 0][-1, -1]*np.array([A[x] for x in ks]); dev = nrm(bvec(H, ks)-ref)/nrm(ref)
    assert dev < 3e-3
    den = lk*O15[k, 0][-1, -1].real; ic = (jm[:, -1].conj()@o.C[k, 0]@jm[:, -1]).real
    print(f"theta_{k}: LS {sumP/den:.5e}, interm. coupling {ic/den:.5e}; LS-test rel.dev {dev:.1e}")

E, m, p, gap = o.solve()
gten = lambda mm: np.array([[2*np.trace(x@y).real for y in mm] for x in mm])
g2, ax = np.linalg.eigh(gten(m[:, :2, :2]))
Z = ax[:, 2]*np.sign(ax[2, 2]); X = ax[:, 0]*np.sign(ax[0, 0]); R = np.array([X, np.cross(Z, X), Z])
for nm, v in zip("XYZ", R): print(f"axis {nm} in lab frame:", np.round(v, 4))
W, w, a = pseudospin(rot(R, m)); H = extract(E, m, R); geff = w@Mv/(Mv@Mv)
print(f"free-ion g_J {gJ:.5f}; fitted g of m_Z {geff:.5f}; max|m_Z - gM| {abs(w-geff*Mv).max():.4f}")
print("m_Z eigenvalues M>0 (mu_B):", *np.round(w[8:], 3))
print("a_M/(g*ladder) M=-15/2..-1/2:", *np.round((a/(geff*np.diag(2*ang(15)[0], -1).real))[:8], 4))
assert abs(a-a[::-1]).max() < 1e-8 and abs(w+w[::-1]).max() < 1e-8
print("rank norms k=2..14 (cm^-1):", *[f"{rank(H, [k]):.3f}" for k in range(2, 16, 2)])
print(f"odd-rank norm {rank(H, range(1, 16, 2)):.1e} cm^-1; total norm {nrm(H):.2f} cm^-1")
B = stev(H); jr = o.jm(R); B1 = stev(dag(jr)@o.V()@jr); H27 = h27(H)
assert max(abs(v.imag) for v in B.values()) < 1e-9
assert nrm(H27-sum(b*t15[x] for b, x in zip(bvec(H, CF), CF))) < 1e-7
print("k q   B_k^q  [first order]   B_k^-q  [first order]  (cm^-1)")
for k, q in CF:
    if q >= 0:
        neg = f"  {B[k, -q].real:+.4e} [{B1[k, -q].real:+.4e}]" if q else ""
        print(f"{k} {q} {B[k, q].real:+.4e} [{B1[k, q].real:+.4e}]"+neg)
e27, u27 = np.linalg.eigh(H27); e = E-E.mean()
print("doublet: CI, 27-parameter level (cm^-1 from barycentre)")
for i in range(0, 16, 2): print(f"  {i//2+1}: {e[i]:9.3f} {e27[i]:9.3f}")
weyl = nrm(H-H27, 2); err = abs(e27-e).max(); assert err <= weyl+1e-8 and err < 0.05*np.ptp(e)
print(f"max level error {err:.3f} cm^-1; Weyl bound {weyl:.3f} cm^-1")
print(f"total splitting {np.ptp(e):.2f} cm^-1 = {np.ptp(e)*CM_TO_K:.1f} K; first gap {e[2]-e[0]:.2f} cm^-1 = {(e[2]-e[0])*CM_TO_K:.1f} K")
gm = np.linalg.eigvalsh(gten([geff*dag(u27[:, :2])@x@u27[:, :2] for x in ang(15)]))
print("ground g CI:", np.round(np.sqrt(abs(g2)), 3), " 27-param with fitted g:", np.round(np.sqrt(abs(gm)), 3))
d1 = nrm(bvec(H, CF)-bvec(dag(jr)@o.V()@jr, CF)); dx = axis_gap(E, m, R)
print(f"|b-b_first| {d1:.3f} cm^-1; axis Z vs X change {dx:.3f} cm^-1 = {100*dx/nrm(H):.2f} %")
P = np.diag(np.exp(2j*np.pi*rng.random(16))); Hb = dag(P)@H@P; Bb = stev(Hb)
assert rank(Hb, range(1, 16, 2)) > 1 and abs(Bb[2, 0]-B[2, 0]) < 1e-10
print(f"random phases: odd norm {rank(Hb, range(1, 16, 2)):.2f}, B20 {Bb[2, 0].real:+.4e}, B22 {Bb[2, 2].real:+.4e} cm^-1")
print(f"random phases: max 27-param level error {abs(np.linalg.eigvalsh(h27(Hb))-e).max():.2f} cm^-1")
print("PASS")
```

Printed output:

```
F2,F4,F6,zeta (cm^-1): 100000.0 70000.0 50000.0 2500.0 ; g_e = 2.002319
ligands (theta,phi deg; e_sigma,e_pi cm^-1):
  (85, 0, 500, 150) (100, 115, 450, 150) (80, 235, 400, 100) (25, 60, 200, 50) (160, 300, 250, 100)
f13 J=3.5, lab frame: width 455.2, gap 8395, |k>=8| 0.000, err27 1.1e-11 cm^-1
f12 J=6.0, lab frame: width 425.0, gap 4935, |k>=8| 9.526, err27 3.8e+00 cm^-1
f11 J=7.5, lab frame: width 389.8, gap 6571, |k>=8| 5.212, err27 7.6e-01 cm^-1
ratios lam 0.04/0.02 [mz-gM, b-b1, k>=8, axis]: [2.    3.998 4.    4.   ]
theta_2: LS 2.53968e-03, interm. coupling 2.69832e-03; LS-test rel.dev 1.5e-05
theta_4: LS 4.44000e-05, interm. coupling 4.52196e-05; LS-test rel.dev 1.9e-05
theta_6: LS 2.06993e-06, interm. coupling 1.99241e-06; LS-test rel.dev 6.3e-06
axis X in lab frame: [ 0.173   0.2321 -0.9572]
axis Y in lab frame: [-0.4128  0.8995  0.1435]
axis Z in lab frame: [0.8943 0.3703 0.2515]
free-ion g_J 1.19596; fitted g of m_Z 1.19588; max|m_Z - gM| 0.0096
m_Z eigenvalues M>0 (mu_B): 0.594 1.784 2.982 4.185 5.389 6.584 7.769 8.968
a_M/(g*ladder) M=-15/2..-1/2: 1.0011 0.9982 0.9989 1.0001 1.0005 1.0002 0.9996 0.9994
rank norms k=2..14 (cm^-1): 81.966 287.317 481.987 3.421 2.852 4.804 0.075
odd-rank norm 1.6e-10 cm^-1; total norm 567.12 cm^-1
k q   B_k^q  [first order]   B_k^-q  [first order]  (cm^-1)
2 0 +2.0810e-01 [+2.1764e-01]
2 1 +2.8052e-01 [+2.9144e-01]  -1.7333e-01 [-1.7434e-01]
2 2 -4.7032e-01 [-4.9621e-01]  +1.1732e-01 [+1.2952e-01]
4 0 +1.2801e-03 [+1.2977e-03]
4 1 +1.9274e-02 [+1.9104e-02]  -1.4679e-02 [-1.4372e-02]
4 2 -5.4478e-04 [-7.5999e-04]  +2.3535e-03 [+2.3618e-03]
4 3 -1.7754e-02 [-1.7936e-02]  +5.9755e-02 [+5.9189e-02]
4 4 -1.2491e-03 [-1.3327e-03]  -2.5261e-02 [-2.5327e-02]
6 0 -3.7182e-05 [-3.6385e-05]
6 1 -1.0734e-04 [-1.0332e-04]  -6.0198e-04 [-5.9206e-04]
6 2 -4.5385e-04 [-4.4753e-04]  +1.3744e-04 [+1.3428e-04]
6 3 -7.3621e-04 [-7.2352e-04]  +4.0807e-04 [+4.0581e-04]
6 4 -2.5674e-04 [-2.5737e-04]  +1.2662e-04 [+1.2403e-04]
6 5 +4.6978e-05 [+5.0263e-05]  +2.2906e-04 [+2.4114e-04]
6 6 -1.1051e-04 [-1.1123e-04]  +2.7683e-04 [+2.7599e-04]
doublet: CI, 27-parameter level (cm^-1 from barycentre)
  1:  -190.655  -191.017
  2:  -169.012  -168.836
  3:  -121.197  -121.352
  4:   -44.134   -43.474
  5:    66.352    66.452
  6:   102.099   101.802
  7:   157.407   157.213
  8:   199.141   199.212
max level error 0.659 cm^-1; Weyl bound 2.713 cm^-1
total splitting 389.80 cm^-1 = 560.8 K; first gap 21.64 cm^-1 = 31.1 K
ground g CI: [ 2.333  6.433 10.848]  27-param with fitted g: [ 2.282  6.462 10.775]
|b-b_first| 9.529 cm^-1; axis Z vs X change 11.448 cm^-1 = 2.02 %
random phases: odd norm 410.43, B20 +2.0810e-01, B22 -4.5512e-01 cm^-1
random phases: max 27-param level error 88.10 cm^-1
PASS
```
